Optical frequency jump of a SiC divacancy from one charge

**Problem**

A divacancy in 4H-SiC, with its symmetry axis along the crystal's c axis, is held near 5 K. Its optical line has a linear Stark coefficient of 1 GHz per MV/m for an electric field along that axis. A trap 100 nm away changes its charge by one elementary charge and then stays as it is. By how much does the optical frequency jump, and can the jump be seen against the natural width of the line?

Use rough static relative permittivities ε⊥ = 9.7 for fields perpendicular to c and ε∥ = 10.0 for fields parallel to c, and a rough optical lifetime τ = 15 ns. The Stark coefficient refers to the macroscopic field inside the crystal, such as the voltage across a uniform insulating layer divided by its thickness. Surfaces and the compensating opposite charge are taken to be far away.

**Solution**

*1. From field to frequency*

Let z run along the c axis, with the defect at z = 0. A weak uniform field F adds the energy −μ·F to the Hamiltonian of the defect, where μ is its dipole operator. To first order, each level moves by the mean value of this term. The excited level moves by −μₑ·F and the ground level by −μ_g·F, where μₑ and μ_g are the mean dipoles in the two states. The photon energy is the difference of the levels, so

h Δν = −(μₑ − μ_g)·F = −Δμ·F.

A linear shift requires Δμ ≠ 0. This is allowed here because the divacancy, a missing silicon atom next to a missing carbon atom, has no centre of inversion. For a field along z, write

Δν = k F_z, with k = −Δμ_z/h.

The given coefficient is k = 10⁹ Hz / (10⁶ V/m) = 10³ Hz per V/m, taken as positive. Because k refers to the macroscopic field, the dipole change behind it is an effective one, which includes the response of the surrounding crystal. Its magnitude is

|Δμ_z| = h k = 6.626 × 10⁻³¹ C m = 0.199 D.

Divided by e, this is 4.1 pm. The line therefore responds as if one electron moved 4.1 pm along the axis on excitation, a small fraction of a bond length.

*2. The field of the charge*

The charge stays in place for much longer than a lattice vibration period, so both electrons and ions have time to screen it. The static permittivity therefore applies.

For a charge e at the origin of a uniaxial crystal, Gauss's law for the potential φ reads

ε⊥(∂²φ/∂x² + ∂²φ/∂y²) + ε∥ ∂²φ/∂z² = −(e/ε0) δ(x)δ(y)δ(z).

Rescale the lengths by x = √ε⊥ x′, y = √ε⊥ y′, z = √ε∥ z′. The left side becomes the ordinary Laplacian in the primed coordinates. Each delta function gains the inverse of its scale factor, so the source is divided by ε⊥√ε∥:

∇′²φ = −[e/(ε0 ε⊥√ε∥)] δ(x′)δ(y′)δ(z′).

This is the vacuum problem with a changed charge. Its solution is

φ = e/(4π ε0 ε⊥√ε∥ r′), with r′² = ρ²/ε⊥ + z²/ε∥ and ρ² = x² + y².

Taking the prefactor ε⊥√ε∥ inside the square root gives

φ = e / [4π ε0 √(ε⊥ε∥ρ² + ε⊥²z²)].

On the c axis ρ = 0 and φ = e/(4π ε0 ε⊥|z|). Differentiation gives the field strength at distance r on the axis:

F = e/(4π ε0 ε⊥ r²).

The field points along c, yet it is the perpendicular permittivity that appears. The reason is that the anisotropy redistributes the flux of the displacement D. On the axis D = ε0ε∥F, which is ε∥/ε⊥ times its value in an isotropic medium. Dividing by ε0ε∥ to recover F then leaves ε⊥. Here the distinction is small: using ε∥ by mistake would give a jump of 14.4 MHz, 3 % too low.

*3. The number*

In vacuum the field at 100 nm would be

e/(4π ε0 r²) = (1.44 × 10⁻⁹ V m)/(10⁻⁷ m)² = 1.44 × 10⁵ V/m = 0.144 MV/m.

The crystal reduces it to

F = 0.144/9.7 MV/m = 0.0148 MV/m.

For a charge on the c axis, the jump is therefore

|Δν| = k F = (1 GHz per MV/m) × 0.0148 MV/m ≈ 15 MHz,

or about 61 neV in photon energy.

The sign follows from the geometry. A positive charge that appears at z = +r produces a field pointing away from itself, so F_z = −F at the defect and the line moves down for positive k. A negative charge, a charge on the other side, or a defect with its dipole reversed changes the sign. If the charge later disappears, the line returns by the same amount.

*4. Other directions*

The 3 % difference between the two permittivities is dropped here. Keeping it would lower the averages below by about 2 %. If the direction to the charge makes an angle θ with the c axis, the axial field component is F cos θ in magnitude and

|Δν| = k e |cos θ|/(4π ε0 ε r²), with ε ≈ 9.7.

For traps placed at random in direction, u = cos θ is uniformly distributed between −1 and 1. The signed mean vanishes, while

mean of |u| = ½∫₋₁¹ |u| du = 1/2,
mean of u² = ½∫₋₁¹ u² du = 1/3.

At a fixed distance of 100 nm, the mean size of the jump is thus 7.4 MHz and its root-mean-square value is 14.84/√3 = 8.6 MHz.

These averages count the axial response alone. The excited state of a c-axis divacancy is an orbital doublet, and fields across the axis can act on it too. Suppose that strain splits the doublet by δ. Choose the x direction in the plane across the axis so that a field along x has the same form as the strain. The excited state is also a spin triplet. Take its levels with spin projection m_s = 0 along c, on which the axial spin–orbit coupling does not act. With a transverse coefficient k⊥, the energies of the two branches, in frequency units and measured from their centre, are then the eigenvalues of

[ δ/2 + k⊥F_x    k⊥F_y ]
[ k⊥F_y    −δ/2 − k⊥F_x ].

There are two limiting cases for a sideways charge.

If the field is along x, the matrix is diagonal and the branches move linearly by ±k⊥F_x. If k⊥ were equal to k, the sideways jump would be nearly as large as the axial one.

If the field is along y, the eigenvalues are ±√(δ²/4 + k⊥²F_y²). For k⊥F_y ≪ δ, expansion of the root gives

√(δ²/4 + k⊥²F_y²) ≈ δ/2 + (k⊥F_y)²/δ.

With k⊥ = k and an assumed splitting of 5 GHz, this shift is 43 kHz, far below the axial result.

As long as the transverse Stark coupling is small against δ, a strained branch with m_s = 0 therefore has, in this model, a fixed Stark vector with an axial part k and a part k⊥ along x. Spin–spin coupling, which the matrix leaves out, can mix in other spin levels and reduce the transverse part somewhat. For m_s = ±1, spin–orbit coupling mixes the branches and also makes the transverse part smaller. For k⊥ = k, a charge in the direction of that vector would give √2 times the axial jump, about 21 MHz. The 15 MHz is the largest jump at this distance only when the axial coefficient dominates.

*5. Can the jump be seen?*

A state of lifetime τ has a population that decays as exp(−t/τ), so its amplitude decays as exp(−t/2τ). The power spectrum of that amplitude, at a frequency offset f from the line centre, is proportional to

1/[(1/2τ)² + (2πf)²].

It falls to half its peak when 2πf = 1/(2τ), that is, at f = 1/(4πτ) on either side. The full width at half maximum is twice this offset:

Γ = 1/(2πτ) = 1/(2π × 15 ns) = 10.6 MHz.

The axial jump is 1.4 times this width. Consider a weak laser tuned to the line before the jump. Afterwards it is detuned by Δν, and the excitation rate falls to the fraction

1/[1 + (2Δν/Γ)²] = 1/[1 + (2.8)²] ≈ 0.11

of its former value. For a line as narrow as its lifetime allows, a single charge on the axis at 100 nm would thus switch off most of the fluorescence.

Since the jump varies as r⁻², the distance at which it equals the width is

r* = r √(Δν/Γ) = 100 nm × √1.40 = 118 nm

on the axis. In another direction this distance is multiplied by about √|cos θ|, if the axial response is the only one and the small anisotropy is ignored.

**A few cases**

The last row describes a charge that moves between two sites instead of appearing alone. All rows use k = 1 GHz per MV/m, and the last column is relative to the lifetime-limited width of 10.6 MHz.

| Case | Jump (MHz) | Jump / width |
|---|---:|---:|
| On axis, 30 nm | 165 | 16 |
| On axis, 100 nm | 15 | 1.4 |
| On axis, 300 nm | 1.6 | 0.16 |
| 100 nm, mean size over directions | 7.4 | 0.70 |
| On axis, 100 nm, opposite charge at 110 nm | 2.6 | 0.24 |

The last case follows from subtracting two Coulomb fields. The opposite charge lies behind the first, on the same side of the defect, so the fraction of the field that survives is

1 − (100/110)² = 0.17.

The jump drops from 15 to 2.6 MHz. "One charge appears" is thus a statement about both charges: if a carrier is captured from a donor close to the trap, the defect sees only the field of a small dipole. The full estimate holds when the partner has left to a distance much greater than 100 nm.

**What the estimate leaves out**

*Variation of the field across the defect.* The dipole formula treats the field as uniform. For an electron moving along the axis near z = 0, with the positive charge at z = r, the potential energy is

U(z) = −e²/[4π ε0 ε⊥(r − z)].

Use 1/(r − z) = (1/r)(1 + z/r + z²/r² + …), and F from above:

U(z) = constant − eF(z + z²/r + …).

The linear term is the Stark effect already counted. The next term changes the transition frequency by an amount of size eF|Δ⟨z²⟩|/(hr), where Δ⟨z²⟩ is the change in mean square position on excitation. For an assumed change of 0.01 nm² this is 0.36 MHz, or 2.4 % of the jump. Motion across the axis adds a term of the same order. The ratio to the linear term grows as 1/r, so at 30 nm it would be about 8 %.

This expansion was tested on an electron in a 1 nm well with a tilt of 1 eV/nm, exposed to the full potential of a charge at 100 nm. The uniform-field formula missed the computed line shift by 0.48 %. Adding the z² term reduced the error to 0.00016 %, both relative to the full shift. The size of this small remainder depends on the chosen tilt and is not a general accuracy. The well tests the reasoning; it is not a model of the divacancy's wavefunctions.

*Quadratic Stark effect.* If the polarizability changes by Δα on excitation, a built-in field F₀ parallel to F contributes a change of magnitude

Δα[(F₀ + F)² − F₀²]/(2h) = Δα(2F₀F + F²)/(2h).

With an assumed polarizability-volume change Δα/(4πε0) of 10 Å³ and F₀ = 1 MV/m, this is 25 kHz, which is negligible. The change grows with both assumed values: if each were ten times larger, it would be 2.5 MHz.

*Piezoelectric strain.* The field also strains the crystal slightly. With a rough piezoelectric constant of 0.2 C/m² and a rough stiffness of 550 GPa, the strain in a uniform field along c would be about

0.2 × 1.484 × 10⁴/(5.5 × 10¹¹) = 5.4 × 10⁻⁹.

If the line shifts by 1 eV per unit strain, an assumed scale, the result is 1.3 MHz, or 9 % of the jump. The field of a point charge is not uniform, and on the axis the strain component along c is governed by the shear constants instead. For an assumed shear piezoelectric constant of 0.2 C/m² and a shear stiffness of 159 GPa, its size is 1.9 × 10⁻⁸, which on the same scale gives 4.5 MHz, or 30 % of the jump. The sign depends on the constants, so this effect limits the accuracy of the estimate. The shift is proportional to the assumed 1 eV per unit strain, which is not a value established here for the divacancy: with the same constants, a scale of 3.3 eV per unit strain would make it as large as the whole jump. A coefficient measured in a uniform field already contains part of this effect if the sample is free to strain. The piece left out is the difference between the strain in that measurement and the strain around a point charge. If the two have opposite signs, this difference is larger than either of them.

*A nearby surface.* Let the surface be normal to c, the defect lie at depth d, and the charge sit a distance r below it. Ignore the small anisotropy and call the permittivity ε. Inside the crystal, add an image charge of relative size A at the mirror position outside. In the vacuum, use the original charge with a relative strength B. At any point on the surface the distances to charge and image are equal. Continuity of the potential and of the normal component of D then requires

(1 + A)/ε = B and 1 − A = B.

Eliminating B gives 1 + A = ε(1 − A), hence

A = (ε − 1)/(ε + 1) = 8.7/10.7 = 0.81.

The image has the same sign as the charge and lies above the defect at distance 2d + r, so its field opposes the direct one. The fraction of the field lost is A[r/(2d + r)]². This is 0.2 % for a defect 1000 nm deep, but 9 % at a depth of 100 nm. Metal electrodes are a different case, with an image of opposite sign.

*The meaning of the coefficient.* With the scales assumed above, a mistake about the field to which k refers would matter more than the other corrections estimated in this section. A coefficient per macroscopic field already includes the response of the surrounding atoms, and no further factor belongs in the result. If k were instead quoted per local field at the defect, a conversion would be needed. The Lorentz factor (ε + 2)/3 = 3.9 gives a rough measure of it and would raise the jump to 58 MHz. That factor is derived for point dipoles on a cubic lattice and is not a computed local field for a divacancy.

**Comparison with a real sample**

The permittivities and the lifetime are rough values for 4H-SiC and its divacancies, while the 1 GHz per MV/m is a given round number. The coefficient depends on the type of divacancy, and the jump scales in proportion to it. A real sample may also break the assumption of a single active charge. At a trapped-charge density of 10¹⁵ cm⁻³, a sphere of radius 100 nm contains 4.2 charges on average. Several traps may then change state during a measurement, and those nearer than 100 nm can cause larger jumps; one at 30 nm on the axis moves the line by 165 MHz. Such changes can broaden a line well beyond its lifetime limit, and a 15 MHz step may then be hidden. Mobile carriers are assumed to be absent from the cold, insulating crystal. A low mean density alone would not ensure that they are harmless. At 10¹² cm⁻³ the same sphere would hold only 0.004 of them on average, but the charge attracts carriers of opposite sign, with an energy of 1.5 meV at 100 nm against a thermal energy of 0.43 meV at 5 K. A carrier bound close to the charge would cancel most of the jump.

**Answer**

For a charge on the symmetry axis, the optical frequency jumps by about 15 MHz, which is 1.4 times the lifetime-limited width. It can therefore be seen if the line is close to its lifetime limit and other charges stay quiet. The number counts the Stark response alone. The piezoelectric strain around the charge can raise or lower it, by about 30 % on the scales assumed above and by more if the line is more sensitive to strain. The intermediate values are listed in the numerical output below, where "largest jump" means the largest over directions when only the axial response counts.

Numbers as computed

```
Given Stark coefficient: 1 GHz per MV/m
Given distance: 100 nm
Rough permittivity perpendicular to c: 9.7
Rough permittivity parallel to c: 10
Field in vacuum at this distance: 0.144 MV/m
Field in SiC, charge on c axis: 0.01484 MV/m
Dipole change hk: 6.626e-31 C m
Dipole change hk: 0.1986 D
Equivalent electron displacement: 4.136 pm
MAIN RESULT: largest jump: 14.84 MHz
Same jump as energy: 61.39 neV
Mean magnitude, random direction: 7.422 MHz
Rms jump, random direction: 8.571 MHz
Largest jump at 30 nm: 164.9 MHz
Largest jump at 300 nm: 1.649 MHz
Rough optical lifetime: 15 ns
Lifetime-limited full width: 10.61 MHz
Largest jump / this width: 1.399
Distance where jump equals width: 118.3 nm
Well test: error of dipole formula: 0.4794 %
Well test: error with gradient term: 0.0001624 %
Neglected effects:
Jump if parallel permittivity were used (wrong): 14.4 MHz
Assumed change of mean square extent: 0.01 nm^2
Field-gradient shift: 0.359 MHz
Assumed polarizability-volume change: 10 A^3
Assumed built-in field: 1 MV/m
Quadratic Stark change: 25.11 kHz
Assumed strain splitting of branches: 5 GHz
Sideways charge, field orthogonal to strain: 42.75 kHz
Relative image charge at vacuum surface: 0.8131
Field lost to image, defect 1000 nm deep: 0.1844 %
Field lost to image, defect 100 nm deep: 9.034 %
Rough piezoelectric constant: 0.2 C/m^2
Rough elastic stiffness: 550 GPa
Assumed line shift per unit strain: 1 eV
Piezoelectric strain: 5.398e-09
Piezoelectric strain shift: 1.305 MHz
Opposite charge left behind, farther by: 10 nm
Fraction of jump that then remains: 0.1736
Carriers within 100 nm at 1e12 cm^-3: 0.004189
Trapped charges within 100 nm at 1e15 cm^-3: 4.189
Lorentz factor if k were per local field: 3.9
Jump with that factor: 57.9 MHz
```
